# How far a Matsubara sum misses the zero-temperature RPA energy: verification in Python

```python
"""
Result under test (Hartree atomic units, beta = 1/(k_B T)):
the Matsubara sum for the direct-RPA correlation energy of an insulator,
  E_beta = (1/(2 beta)) sum_n F(2 pi n/beta),
  F(nu)  = Tr[ln(1 - chi0(i nu) v) + chi0(i nu) v],
differs from E = (1/(4 pi)) int F(nu) d nu by an amount lying between
-A/(exp(beta*gap)-1) and 0, if chi0 keeps integer occupations.
gap = lowest Kohn-Sham transition, A = trace of the coupling matrix K,
K_pq = 2 (rho_p|v|rho_q), rho_p = product of occupied and empty orbital.
With Fermi occupations, chemical potential at midgap and
p = exp(-beta*gap/2), the difference in the model below is instead
approximately, at low temperature (nondegenerate band edges, all other
levels many k_B T away from them),
  C*p + [ln(1+x) - x]/(2 beta),  x = 4*beta*p*v_mean,
C = 2*(correlation self-energy of lowest empty - highest occupied level),
v_mean = interaction averaged over all site pairs; the second term is
the energy of electron-number fluctuations.
Model: half-filled ring with alternating hoppings and softened Coulomb v.
"""
import numpy as np
from scipy.constants import physical_constants
from scipy.optimize import brentq
from scipy.special import expit

KELVIN = physical_constants["hartree-kelvin relationship"][0]
cells, hop_strong, hop_weak = 6, 0.12, 0.08
spacing, onsite = 2.6, 0.5
sites = 2 * cells
tolerance = 1e-6

# one-electron levels and interaction
ham = np.zeros((sites, sites))
for i in range(sites):
    j = (i + 1) % sites
    ham[i, j] = ham[j, i] = -(hop_strong if i % 2 == 0 else hop_weak)
levels, orbitals = np.linalg.eigh(ham)
radius = sites * spacing / (2 * np.pi)
index = np.arange(sites)
chord = 2 * radius * np.sin(np.pi * (index[:, None] - index) / sites)
coulomb = 1 / np.sqrt(chord**2 + onsite**-2)
v_eig, v_vec = np.linalg.eigh(coulomb)
assert v_eig.min() > 0
v_half = (v_vec * np.sqrt(v_eig)) @ v_vec.T

# site-space response, any occupations
pair_density = np.einsum("xi,xj->ijx", orbitals, orbitals)
dressed = pair_density.reshape(-1, sites) @ v_half
outer = (dressed[:, :, None] * dressed[:, None, :]).reshape(sites**2, -1)
level_diff = (levels[:, None] - levels).ravel()
same_level = np.abs(level_diff) < 1e-10
step_occ = (levels < 0).astype(float)


def rpa_trace(nu, occ=step_occ, beta=None):
    """F(nu); beta is given only for Fermi occupations."""
    nu = np.atleast_1d(nu)
    occ_diff = (occ[:, None] - occ).ravel()
    numerator = np.where(same_level, 0.0, occ_diff * level_diff)
    square = np.where(same_level, 1.0, level_diff**2)
    weight = 2 * numerator / (nu[:, None]**2 + square)
    if beta is not None:
        slope = -beta * expit(-beta * levels) * expit(beta * levels)
        static = np.where(same_level, 2 * np.repeat(slope, sites), 0.0)
        weight[nu == 0] += static
    chi = (weight @ outer).reshape(-1, sites, sites)
    x = -np.linalg.eigvalsh(chi)
    return np.sum(np.log1p(x) - x, axis=1)


def matsubara_energy(beta, thermal=False):
    """Explicit frequency sum; the nu^-4 tail is added analytically."""
    last = int(100 * beta / (2 * np.pi))
    nu = 2 * np.pi * np.arange(last + 1) / beta
    if thermal:
        f = rpa_trace(nu, expit(-beta * levels), beta)
    else:
        f = rpa_trace(nu)
    tail = f[-1] * (last / 3 - 0.5 + 1 / (3 * last))
    return (f[0] + 2 * f[1:].sum() + 2 * tail) / (2 * beta)


# zero-temperature integral by mapped Gauss-Legendre quadrature
x_gl, w_gl = np.polynomial.legendre.leggauss(200)
nu_gl = 0.2 * (1 + x_gl) / (1 - x_gl)
jac = 0.4 / (1 - x_gl)**2
energy_zero = np.sum(w_gl * jac * rpa_trace(nu_gl)) / (2 * np.pi)

# transition-space description
occupied, empty = np.arange(cells), np.arange(cells, sites)
omega = (levels[empty][None, :] - levels[occupied][:, None]).ravel()
rho = pair_density[:cells, cells:].reshape(-1, sites)
coupling = 2 * rho @ coulomb @ rho.T


def rpa_modes(bare, coup):
    root = np.sqrt(bare)
    matrix = np.diag(bare**2) + 2 * root[:, None] * coup * root
    squares, vectors = np.linalg.eigh(matrix)
    return np.sqrt(squares), vectors


def poisson_shift(beta, bare, modes, diag):
    """All nonzero Poisson harmonics summed in closed form."""
    logs = np.log1p(-np.exp(-beta * modes)).sum()
    logs -= np.log1p(-np.exp(-beta * bare)).sum()
    bose = np.exp(-beta * bare) / -np.expm1(-beta * bare)
    return logs / beta - np.sum(diag * bose)


modes, mode_vec = rpa_modes(omega, coupling)
k_diag = np.diag(coupling)
strength = k_diag.sum()
low = np.argmin(omega)
gap, k_low = omega[low], k_diag[low]
energy_modes = 0.5 * np.sum(modes - omega - k_diag)
assert abs(gap - 2 * (hop_strong - hop_weak)) < 1e-12
assert abs(energy_zero - energy_modes) < 1e-11

print(f"Kohn-Sham gap: {gap:.6f} hartree")
print(f"lowest RPA excitation: {modes[0]:.6f} hartree")
print(f"coupling K of lowest transition: {k_low:.6f} hartree")
print(f"total coupling A: {strength:.6f} hartree")
print(f"E by quadrature: {energy_zero:.10f} hartree")
print(f"E from RPA modes: {energy_modes:.10f} hartree")

# one Poisson harmonic from its Fourier integral
t = 50.0
x_p, w_p = np.polynomial.legendre.leggauss(12)
nu_p = (np.arange(1000)[:, None] * 0.1 + 0.05 * (1 + x_p)).ravel()
w_all = np.tile(0.05 * w_p, 1000)
harmonic = np.sum(w_all * rpa_trace(nu_p) * np.cos(t * nu_p)) / np.pi
decay = np.exp(-t * omega)
harmonic_formula = (decay.sum() - np.exp(-t * modes).sum()) / t
harmonic_formula -= np.sum(k_diag * decay)
assert abs(harmonic - harmonic_formula) < 1e-9
print(f"harmonic k=+-1, beta=50, Fourier: {harmonic:.6e} hartree")
print(f"harmonic k=+-1, beta=50, formula: {harmonic_formula:.6e} hartree")

# explicit Matsubara sums against the closed form and the bounds
print("Integer occupations: beta (1/hartree), T (K),")
print("  E_beta-E direct, closed form, lower bound (hartree)")
for beta in (50.0, 100.0, 150.0, 200.0):
    direct = matsubara_energy(beta) - energy_zero
    closed = poisson_shift(beta, omega, modes, k_diag)
    bound = -strength / np.expm1(beta * gap)
    assert abs(direct - closed) < 1e-12 + 1e-6 * abs(closed)
    assert abs(direct - closed) < 0.01 * abs(closed)
    assert bound <= direct <= 0
    print(f"  {beta:.0f} {KELVIN/beta:.0f} {direct:.4e} "
          f"{closed:.4e} {bound:.4e}")

# bounds on random spectra and positive semidefinite couplings
rng = np.random.default_rng(4)
for _ in range(300):
    bare = np.sort(rng.uniform(0.1, 1.0, 5))
    factor = 0.4 * rng.normal(size=(5, 2))
    coup = factor @ factor.T
    trial_modes, _unused = rpa_modes(bare, coup)
    beta = rng.uniform(1, 30)
    shift = poisson_shift(beta, bare, trial_modes, np.diag(coup))
    assert np.all(trial_modes >= bare - 1e-12)
    assert shift <= 1e-12
    assert shift >= -np.trace(coup) / np.expm1(beta * bare[0]) - 1e-12

# low-temperature asymptote: exponent is the bare gap
beta_far = 20 / (modes[0] - gap)
assert beta_far * gap < 600
far = poisson_shift(beta_far, omega, modes, k_diag)
prefactor = far * np.exp(beta_far * gap)
assert abs(prefactor / (1 / beta_far - k_low) - 1) < 1e-5
print(f"asymptote tested at beta: {beta_far:.1f} 1/hartree")
print(f"  (E_beta-E)*exp(beta*gap): {prefactor:.6f} hartree")
print(f"  1/beta - K: {1/beta_far - k_low:.6f} hartree")

# Fermi occupations: band-edge self-energies give the coefficient
amplitude = np.sqrt(2) * rho.T @ (np.sqrt(omega)[:, None] * mode_vec)
amplitude /= np.sqrt(modes)
sign = np.where(levels < 0, 1.0, -1.0)


def self_energy(n):
    w = pair_density[n] @ coulomb @ amplitude
    distance = np.abs(levels[n] - levels)[:, None] + modes
    return np.sum(sign[:, None] * w**2 / distance)


sigma_high, sigma_low = self_energy(cells - 1), self_energy(cells)
coefficient = 2 * (sigma_low - sigma_high)
v_mean = coulomb.mean()
# the uniform charge mode decouples: flat edge densities, flat potential
for edge in (cells - 1, cells):
    assert np.allclose(pair_density[edge, edge], 1 / sites)
assert np.allclose(coulomb.sum(axis=1), sites * v_mean)


def first_order(beta):
    return coefficient * np.exp(-beta * gap / 2)


def number_term(beta):
    x = 4 * beta * np.exp(-beta * gap / 2) * v_mean
    return (np.log1p(x) - x) / (2 * beta)


def carrier_shift(beta):
    return first_order(beta) + number_term(beta)


print(f"self-energy, highest occupied: {sigma_high:.6f} hartree")
print(f"self-energy, lowest empty: {sigma_low:.6f} hartree")
print(f"thermal coefficient C: {coefficient:.6f} hartree")
print(f"mean interaction v_mean: {v_mean:.6f} hartree")
print("Fermi occupations: beta (1/hartree), T (K), difference direct,")
print("  C*p, number-fluctuation term, their sum (hartree)")
thermal_diff = {}
for beta in (200.0, 300.0, 400.0):
    direct = matsubara_energy(beta, True) - energy_zero
    thermal_diff[beta] = direct
    # left out: terms of order p^2 without the factor beta
    assert abs(carrier_shift(beta) / direct - 1) < 5e-3
    print(f"  {beta:.0f} {KELVIN/beta:.0f} {direct:.4e} "
          f"{first_order(beta):.4e} {number_term(beta):.4e} "
          f"{carrier_shift(beta):.4e}")
# at the lowest temperature the first order alone is enough
assert abs(thermal_diff[400.0] / first_order(400.0) - 1) < 1e-3
rate = np.log(thermal_diff[300.0] / thermal_diff[400.0]) / 100
assert abs(rate / (gap / 2) - 1) < 0.01
print(f"decay rate, beta 300 to 400: {rate:.6f} hartree")

# usable temperatures for the chosen total error
temp_safe = gap / np.log1p(strength / tolerance)
temp_true = brentq(lambda temp: abs(poisson_shift(
    1 / temp, omega, modes, k_diag)) - tolerance, 0.001, 0.05)
temp_hand = gap / (2 * np.log(abs(coefficient) / tolerance))
temp_fermi = brentq(lambda temp: abs(carrier_shift(1 / temp))
                    - tolerance, 0.001, 0.005)
error_safe = matsubara_energy(1 / temp_safe) - energy_zero
error_true = matsubara_energy(1 / temp_true) - energy_zero
error_hand = matsubara_energy(1 / temp_hand, True) - energy_zero
error_fermi = matsubara_energy(1 / temp_fermi, True) - energy_zero
error_mixed = matsubara_energy(1 / temp_safe, True) - energy_zero
assert abs(error_safe) < tolerance and temp_safe < temp_true
assert abs(abs(error_true) / tolerance - 1) < 1e-4
assert abs(abs(error_fermi) / tolerance - 1) < 2e-3
# the hand rule drops the number term; T feels this only logarithmically
assert abs(temp_hand / temp_fermi - 1) < 0.02
assert abs(error_mixed) > tolerance
print(f"error allowed: {tolerance:.1e} hartree")
for name, temp, err in (
        ("guaranteed, integer occ.", temp_safe, error_safe),
        ("actual limit, integer occ.", temp_true, error_true),
        ("hand rule, Fermi occ.", temp_hand, error_hand),
        ("limit with number term, Fermi occ.", temp_fermi, error_fermi)):
    print(f"{name}: k_B T = {temp:.6f} hartree = {temp*KELVIN:.0f} K")
    print(f"  direct error there: {err:.4e} hartree")
print("Fermi-occupation error at the guaranteed integer-occ. limit:")
print(f"  {error_mixed:.4e} hartree")
print("OK")
```

Printed output:

```
Kohn-Sham gap: 0.080000 hartree
lowest RPA excitation: 0.089736 hartree
coupling K of lowest transition: 0.017785 hartree
total coupling A: 1.260219 hartree
E by quadrature: -0.1300215975 hartree
E from RPA modes: -0.1300215975 hartree
harmonic k=+-1, beta=50, Fourier: -3.285895e-04 hartree
harmonic k=+-1, beta=50, formula: -3.285895e-04 hartree
Integer occupations: beta (1/hartree), T (K),
  E_beta-E direct, closed form, lower bound (hartree)
  50 6316 -3.3265e-04 -3.3265e-04 -2.3512e-02
  100 3158 -3.9819e-06 -3.9819e-06 -4.2290e-04
  150 2105 -7.7891e-08 -7.7891e-08 -7.7431e-06
  200 1579 -1.5190e-09 -1.5190e-09 -1.4182e-07
asymptote tested at beta: 2054.2 1/hartree
  (E_beta-E)*exp(beta*gap): -0.017298 hartree
  1/beta - K: -0.017298 hartree
self-energy, highest occupied: -0.006169 hartree
self-energy, lowest empty: 0.006169 hartree
thermal coefficient C: 0.024678 hartree
mean interaction v_mean: 0.190909 hartree
Fermi occupations: beta (1/hartree), T (K), difference direct,
  C*p, number-fluctuation term, their sum (hartree)
  200 1579 5.0893e-06 8.2784e-06 -3.1733e-06 5.1051e-06
  300 1053 1.4997e-07 1.5162e-07 -1.6495e-09 1.4997e-07
  400 789 2.7764e-09 2.7771e-09 -7.3848e-13 2.7764e-09
decay rate, beta 300 to 400: 0.039893 hartree
error allowed: 1.0e-06 hartree
guaranteed, integer occ.: k_B T = 0.005695 hartree = 1798 K
  direct error there: -1.0413e-08 hartree
actual limit, integer occ.: k_B T = 0.008511 hartree = 2688 K
  direct error there: -1.0000e-06 hartree
hand rule, Fermi occ.: k_B T = 0.003955 hartree = 1249 K
  direct error there: 9.3950e-07 hartree
limit with number term, Fermi occ.: k_B T = 0.003981 hartree = 1257 K
  direct error there: 9.9968e-07 hartree
Fermi-occupation error at the guaranteed integer-occ. limit:
  3.0784e-06 hartree
OK
```
